Several Photons per Electron in a Quantum Cascade Laser

Suppose that a laser driven by an electric current could emit at most one photon per electron. At a wavelength of 8 µm a photon has the energy hν = 0.155 eV, so a current of 1 A could give at most 0.155 W of light. A designer who trusted this limit would reject a quantum cascade laser calculated to give 1 W at 1 A. The opposite mistake, that the extra photons come free because the electron is reused, leads to a supply of 0.275 V where 8.25 V is needed. Both mistakes disappear once electrons and energy are counted separately.

**The counter-example: 30 stages in series**

In a quantum cascade laser the electron makes its optical transition between two levels of the conduction band. It does not recombine with a hole, so after the transition it is still a mobile electron and can enter another stage.

Take N = 30 identical stages. Each has an upper laser level u, a lower laser level l, and an injector level g at an energy Δ below l. The photon energy is hν = E_u − E_l. Let z increase along the electron's drift, and let F be the size of the average field. A shift by one period L reproduces the layers but lowers the electron's potential energy by eFL, where e > 0. Every level of the next stage is therefore lower by

eV_s = eFL.

The field is set so that g is level with u of the next stage. From u to the next u the electron then descends by

eV_s = hν + Δ = 0.155 eV + 0.120 eV = 0.275 eV.

With L = 50 nm this needs F = 55 kV/cm. Thirty stages need V = 30V_s = 8.25 V.

Next, count the photons. Let J = I/e be the net number of electrons entering a stage per second (entries minus returns to the injector before it), n_u and n_l the numbers of electrons in its laser levels, and R its net rate of stimulated emission, that is, emission minus reabsorption. Without laser light, electrons go from u to l with time constant τ_ul = 2 ps, from u to g with τ_ug = 3 ps, and from l to g with τ_l = 0.2 ps. In a real laser the electron descends from l to g through several closely spaced levels. The model merges these steps, and τ_l stands for the time an electron needs to leave l. All injection is taken to reach u, and upward thermal transitions are neglected for now. The total rate out of u is

1/τ_u = 1/τ_ul + 1/τ_ug, so τ_u = 1.2 ps.

In steady state neither population changes:

0 = J − n_u/τ_u − R,

0 = n_u/τ_ul + R − n_l/τ_l.

Adding the two equations cancels R and the transfer from u to l:

J = n_u/τ_ug + n_l/τ_l.

The right side is the flow into g, which in steady state is also the flow into the next stage. Emission moves an electron from one level to another but removes none from the current. Hence every stage receives the same J.

To find R, solve the first equation for n_u and insert it into the second:

n_u = τ_u(J − R),

n_l = τ_l R + (τ_l τ_u/τ_ul)(J − R).

Subtract, and define τ_eff = τ_u(1 − τ_l/τ_ul) = 1.2 ps × 0.9 = 1.08 ps:

n_u − n_l = τ_eff(J − R) − τ_l R = τ_eff J − (τ_eff + τ_l)R.

Let S be the number of photons in the laser mode, τ_p their lifetime, and G the coupling of one stage to the mode. Neglecting spontaneous emission into the mode, R = GS(n_u − n_l). The N stages must replace the photons that are lost:

NR = S/τ_p.

For S > 0, division by S gives

NG(n_u − n_l) = 1/τ_p.

The population difference is thus fixed above threshold. At threshold R = 0, so its fixed value is τ_eff J_th, with J_th = I_th/e. Inserting this value,

τ_eff J_th = τ_eff J − (τ_eff + τ_l)R,

R = η_i(J − J_th), η_i = τ_eff/(τ_eff + τ_l) = 1.08/1.28 = 0.844.

The threshold current is chosen as I_th = 0.5 A, which fixes G. At I = 1 A each stage gives

R/J = 0.844 × (1 − 0.5) = 0.422 photon per electron.

No stage gives more than one photon per electron, yet the whole device gives 30 × 0.422 = 12.7. This is an average: a given electron emits in some stages and not in others.

Some of this light is absorbed in the waveguide. The facets have reflectivity [(3.2 − 1)/(3.2 + 1)]² = 0.274 for a refractive index of 3.2. Spread over the length of 0.3 cm, their loss is a_m = ln(1/0.274)/(0.3 cm) = 4.31 cm⁻¹. With a waveguide loss a_w = 4.00 cm⁻¹, the fraction leaving through the two facets is

f = a_m/(a_m + a_w) = 4.31/8.31 = 0.519.

So 12.66 × 0.519 = 6.57 photons leave per electron, carrying 1.017 eV. At 1 A this is 1.017 W, well above the supposed limit of 0.155 W.

**Where the energy comes from**

The transitions without laser light release heat at the rate, per stage,

H = hν n_u/τ_ul + (hν + Δ)n_u/τ_ug + Δ n_l/τ_l.

Add the power hνR given to the laser mode and collect the terms in hν and Δ:

H + hνR = hν(n_u/τ_u + R) + Δ(n_u/τ_ug + n_l/τ_l).

By the steady-state equations both brackets equal J. Therefore

H + hνR = (hν + Δ)J = eV_s J = IV_s.

The source pays for every photon and for the heat. Per electron, one stage receives 0.2750 eV, gives 0.422 × 0.155 eV = 0.0654 eV to the mode, and turns 0.2096 eV into heat. For all 30 stages the account per electron is

1.017 eV (light out) + 0.944 eV (light absorbed) + 6.288 eV (heat) = 8.249 eV.

These figures were also obtained without assuming equal flow through the stages. The rate equations of all 30 stages were integrated from an empty device, each injector feeding the next upper level. The final current leaving the last stage equalled the current entering the first, with a ratio of 1.000000, and 12.656 photons were made per electron, in agreement with the formula.

**The correct general statement**

Let m be the net number of photons given to the laser mode per electron passed, and V the voltage across the active region.

(a) In steady state above threshold, where the mode holds so many photons that the entropy of the light is negligible, and with surroundings at one temperature T, m ≤ eV/hν, whatever the number of stages. Weak incoherent light carries entropy and is not covered.

(b) Take a cascade of identical stages with nondegenerate electrons and thermal transitions at one temperature, in which the laser levels exchange electrons only with each other and with the injectors directly before and after them, and in which each injector acts as a single level, its electrons being in equilibrium among themselves. Laser action can then start only if eV_s > hν.

(c) In the rate model above, m = Nη_i(1 − I_th/I). This can far exceed one, but it is less than N.

**Proof of (a).** Per electron, the source does the work eV on the active region. The laser mode receives mhν, and the remainder Q goes to the surroundings as heat:

eV = mhν + Q.

In steady state the entropy of the active region is constant, and the entropy of laser light is negligible. The entropy given to the surroundings, Q/T, therefore cannot be negative. Hence Q ≥ 0 and mhν ≤ eV. Here eV/hν = 8.249/0.155 = 53.2. This is a bound, far above the 12.7 photons made.

The second law is needed because energy conservation alone would allow Q < 0, with heat from the surroundings paying for part of the light. Single transitions may absorb heat, but a steady laser at one temperature cannot draw net energy from it.

**Proof of (b).** Now allow upward thermal transitions as well. Let k_ab be the rate constant from level a to level b, and k the Boltzmann constant. Detailed balance at temperature T requires

k_ab exp(−E_a/kT) = k_ba exp(−E_b/kT) ≡ c_ab, with c_ab = c_ba ≥ 0.

Write each population as n_a = y_a exp(−E_a/kT). The net flow from a to b becomes

n_a k_ab − n_b k_ba = c_ab(y_a − y_b).

Before laser light builds up, the net flow out of u and out of l is zero. For either level a,

Σ_b c_ab(y_a − y_b) = 0, so y_a = Σ_b c_ab y_b / Σ_b c_ab.

Each y_a is a weighted mean of the values at the levels connected to it. The laser levels are connected only to each other, to the injector i directly before them and to the injector o directly after them. If the larger of y_u and y_l exceeded both injector values, it would be a mean of numbers none of which is larger than itself. That is possible only if all of them are equal to it, which contradicts the connection to an injector. The same argument excludes a value below both. So y_u and y_l lie between y_i and y_o.

The injectors are equivalent, with equal populations n_i = n_o and E_o = E_i − eV_s. Hence y_o = y_i exp(−eV_s/kT), which is the smaller value. At best y_u = y_i and y_l = y_o, so

n_u/n_l = (y_u/y_l) exp(−hν/kT) ≤ exp[(eV_s − hν)/kT].

The two subbands are taken as parallel, with equal densities of states, so that gain requires n_u > n_l. This is possible only for eV_s > hν. The condition is necessary but not sufficient. If c_ul is much larger than the other c_ab, for example, then y_u ≈ y_l, so n_u/n_l ≈ exp(−hν/kT) < 1 and there is no inversion.

The bound was tested on 40,000 random sets of rates at 300 K, with stage drops between 0 and 2hν. For the 19,888 sets with eV_s < hν, the largest n_u/n_l was 0.959, so none was inverted. Above hν, 1,554 sets were inverted. No set exceeded the bound.

**Proof of (c).** Multiplying R/J by N gives the formula for m. Above threshold 1 − I_th/I lies between 0 and 1, and for 0 < τ_l < τ_ul so does η_i. Hence m < N. Since eV = N(hν + Δ) with Δ > 0, also N < eV/hν, in accord with (a). Far above threshold the model tends to Nη_i = 25.3 photons per electron; near threshold m tends to zero, however many stages there are. A real device does not reach the upper limit, because its doping caps the current: with 10¹¹ donors per cm² per stage, a ridge of 3 mm × 10 µm and 2 ps spent in the injector, the current cannot exceed about 1.8 A, where m ≈ 18.

**What extra stages do and do not improve**

The optical power is P = fmhνI/e, and the electrical power is IV = IN(hν + Δ)/e. Their ratio is

P/(IV) = [hν/(hν + Δ)] η_i f (1 − I_th/I) = 0.564 × 0.844 × 0.519 × 0.5 = 12.3%.

The factor N has cancelled. As a second case, take 10 stages, each coupled three times as strongly to the mode, so that current and threshold stay the same. This is a bookkeeping case: an ordinary dielectric waveguide at 8 µm cannot triple the overlap per stage. The photons made per electron fall from 12.66 to 4.22, the voltage falls from 8.25 V to 2.75 V, and the efficiency remains 12.3%.

If the coupling per stage is held fixed instead, the threshold condition gives

J_th = 1/(NGτ_pτ_eff).

With the same optical losses, 10 stages would then need 1.5 A to reach threshold and would not lase at 1 A. At fixed coupling and without heating, extra stages thus improve the efficiency at a given current by lowering the threshold. In a real laser this benefit is limited: stages far from the centre of the mode couple more weakly to it, and in continuous operation the added heat raises the threshold again. In no case do extra stages make laser photons cheaper than hν.

**The model beside a real laser**

The parameters are round, rough values in the regime of GaInAs/AlInAs lasers on InP. Such lasers have tens of stages, picosecond lifetimes and operating voltages of order 10 V. Each correction below is made separately, with assumed rough inputs.

- If 10% of the electrons bypass the upper level in every stage and enter the lower level directly, the photons made per electron fall to 9.7 and the output to 0.776 W.
- Thermal filling of the lower level from the injector, for 10¹¹ donors per cm² per stage, raises the threshold by up to about 9% for electrons at 300 K, the value found when all these electrons are counted in the injector. Electrons in a working laser are hotter than the lattice, and for 400 K the same estimate gives about 27%.
- A series resistance of 0.5 Ω adds 0.5 V and lowers the efficiency to 11.6%.
- Self-heating has the largest effect on the output. The example assumes short pulses at 300 K. For continuous operation, take a thermal resistance of 10 K/W and a threshold that grows as exp(ΔT/170 K), where ΔT is the warming, with the slope of power against current held fixed (in a real laser it also falls on warming). The laser then warms by about 78 K, its threshold rises to 0.79 A, and its output falls to 0.42 W.

This last figure is still 0.42/0.155 ≈ 2.7 emitted photons per electron, but the corrections compound: heating and bypass together leave about one photon per electron, and with all four corrections this example no longer lases continuously at 1 A. The losses change the number of photons, but light and heat together still equal the electrical energy supplied. The numerical output below lists the values used.

Table of computed values

```
wavelength 8.0 um, photon 0.1550 eV
stages 30, Delta 0.120 eV, period 50 nm
drop per stage 0.2750 eV, voltage 8.249 V
field 55.0 kV/cm
tau_ul 2.0 ps, tau_ug 3.0 ps, tau_l 0.2 ps
tau_u 1.200 ps, tau_eff 1.080 ps, eta_i 0.8438
ridge 3 mm x 10 um, index 3.2, reflectivity 0.274
a_m 4.31 /cm, a_w 4.00 /cm, out fraction 0.5187
photon lifetime 12.84 ps
threshold 0.50 A, operating current 1.00 A
threshold inversion 3.370 million per stage
-- simulated device at the operating current --
current out / current in 1.000000
photons made per electron 12.656
  formula 12.656
photons made per electron per stage 0.4219
photons leaving per electron 6.565
energy limit V/photon 53.23 photons per electron
light out 1.0174 eV per electron
light absorbed 0.9441 eV per electron
heat from transitions 6.2879 eV per electron
sum 8.2494 eV per electron
electrical power 8.249 W, optical 1.017 W
efficiency 12.33 %, formula 12.33 %
optical power at 0.8 A: 0.610 W
slope simulated 2.0348 W/A, formula 2.0348 W/A
threshold from simulated powers 0.5000 A
-- 10 stages, same current and threshold --
photons made per electron 4.219
voltage 2.750 V, efficiency 12.33 %
-- random networks at 300 K --
kT 0.02585 eV, networks 40000, drop < photon 19888
largest n_u/n_l for drop < photon 0.9586
inverted networks, drop > photon 1554
largest ratio/bound 0.999997
-- neglected effects --
bypass 10 %: photons made per electron 9.656, optical 0.776 W
donors 1.0e+11 /cm2, backfilling raises threshold 8.6 %
mass 0.043 m_e, Fermi energy at T=0 5.57 meV
neutral dwell 3.96 ps (first 2.00 ps), optical 1.017 W
series 0.5 ohm adds 0.50 V, efficiency 11.63 %
thermal resistance 10 K/W, T scale 170 K
continuous: warming 78.3 K, threshold 0.792 A
continuous: optical 0.423 W
```
